\section*{The soft-photon spectrum of a deflected charge}

\textbf{Student:} A charge changes its velocity once, and the spectrum of its low-frequency photons is supposed to be fixed by the velocities before and after. I do not see why the force that deflects it should drop out. What is the precise claim?

\textbf{Lecturer:} Conventions first. We set $\hbar=c=1$ and use Heaviside--Lorentz units and the metric $(+,-,-,-)$. The particle moves in vacuum and has mass $m$ and charge $q=\pm e$, so $q^2=4\pi\alpha$, with $\alpha$ the fine-structure constant. Its four-momentum changes from $p$ to $p'$, with $p^2=p'^2=m^2$, and its velocity from $\mathbf v$ to $\mathbf v'$. A photon has four-momentum $k=\omega(1,\mathbf n)$ and two real unit polarisation vectors $\mathbf e_\lambda$, perpendicular to the unit vector $\mathbf n$ and to each other. Define $\phi\ge0$ and the momentum transfer $Q$ by
\begin{equation}\label{eq:phi}
\cosh\phi=\frac{p\cdot p'}{m^2},\qquad Q^2=-(p'-p)^2=2m^2(\cosh\phi-1).
\end{equation}
If $\beta$ is the final speed in the rest frame of $p$, then $\cosh\phi=(1-\beta^2)^{-1/2}$, so $\beta=\tanh\phi$. The claim is that the photon spectrum, summed over directions and polarisations, has the leading term
\begin{equation}\label{eq:result}
\frac{dN}{d\omega}=\frac{A}{\omega},\qquad A=\frac{2\alpha}{\pi}\,(\phi\coth\phi-1)
\end{equation}
as $\omega\to0$. We shall derive it once from the state of the field driven by a prescribed current, and once from the Feynman rules.

\subsection*{First derivation: the field driven by a prescribed current}

\textbf{Student:} A prescribed current sounds like classical electrodynamics. Where do the photons come from?

\textbf{Lecturer:} The trajectory is classical, but the field is quantised. Let the position be $\mathbf r(t)$, with $\mathbf r(0)=0$. The velocity $\mathbf V(t)$ equals $\mathbf v$ for $t<0$ and $\mathbf v'$ for $t>\tau$, and joins them by any smooth function with $|\mathbf V|<1$. The current density is $\mathbf j=q\mathbf V\,\delta^3(\mathbf x-\mathbf r(t))$. In the Coulomb gauge the electrostatic energy of a prescribed charge contains no photon operator and contributes a phase to the state. What remains, in the interaction picture, is
\begin{equation}
H_I=-\int d^3x\;\mathbf j\cdot\mathbf A_T,\qquad
\mathbf A_T=\sum_\lambda\int d\tilde k\;\mathbf e_\lambda\left(a_\lambda e^{-ik\cdot x}+a_\lambda^\dagger e^{ik\cdot x}\right),
\end{equation}
where $d\tilde k=d^3k/[(2\pi)^3\,2\omega]$ and $[a_\lambda(\mathbf k),a^\dagger_{\lambda'}(\mathbf k')]=(2\pi)^3\,2\omega\,\delta_{\lambda\lambda'}\delta^3(\mathbf k-\mathbf k')$. Each mode is an independent driven oscillator, so we may treat the modes of a band $\omega_1<\omega<\omega_2$ by themselves. They start in the vacuum state.

\textbf{Student:} You still face a time-ordered exponential. Do you expand it in $\alpha$?

\textbf{Lecturer:} There is no need. Since $H_I$ is linear in $a$ and $a^\dagger$, its commutator at two times is a number, and all higher nested commutators vanish. The Magnus expansion therefore stops at its second term, which is a phase $\chi$. The first term is $-i\int H_I\,dt$, and so
\begin{equation}
S=e^{i\chi}\exp\left[\sum_\lambda\int d\tilde k\,\left(f_\lambda a_\lambda^\dagger-f_\lambda^*a_\lambda\right)\right],\qquad f_\lambda=i\,\mathbf e_\lambda\cdot\mathbf J,
\end{equation}
with the Fourier transform of the current
\begin{equation}\label{eq:J}
\mathbf J=q\int_{-\infty}^{\infty}dt\;\mathbf V(t)\,e^{i\psi(t)},\qquad \psi(t)=\omega\,[t-\mathbf n\cdot\mathbf r(t)].
\end{equation}
The Baker--Campbell--Hausdorff formula moves the annihilation operators to the right, where they act on the vacuum, and leaves a coherent state:
\begin{equation}\label{eq:coherent}
S|0\rangle=e^{i\chi-N/2}\exp\left[\sum_\lambda\int d\tilde k\,f_\lambda a_\lambda^\dagger\right]|0\rangle,\qquad N=\sum_\lambda\int d\tilde k\,|f_\lambda|^2.
\end{equation}
The $n$th term of the operator exponential creates a state of squared norm $N^n/n!$. The probability of $n$ photons in the band is thus
\begin{equation}\label{eq:poisson}
P_n=e^{-N}\frac{N^n}{n!},
\end{equation}
a Poisson distribution whose mean is $N$.

\textbf{Student:} But the integral \eqref{eq:J} does not converge. The integrand oscillates with constant amplitude at both ends.

\textbf{Lecturer:} We define it by switching the coupling with a factor $e^{-\eta|t|}$ and letting $\eta\to0^+$. Because $\dot\psi=\omega(1-\mathbf n\cdot\mathbf V)$ is positive, we can write
\begin{equation}
\mathbf V e^{i\psi}=\frac{\mathbf w}{i\omega}\,\frac{d}{dt}e^{i\psi},\qquad \mathbf w(t)=\frac{\mathbf V}{1-\mathbf n\cdot\mathbf V},
\end{equation}
and integrate by parts. The damping removes the boundary terms. Its derivative gives $\eta$ times an oscillatory integral that stays finite, so that term vanishes too. Since $\mathbf w$ is constant outside the deflection,
\begin{equation}\label{eq:parts}
\mathbf J=\frac{iq}{\omega}\int_0^\tau dt\;e^{i\psi}\,\frac{d\mathbf w}{dt}.
\end{equation}

\textbf{Student:} There is the acceleration, so the force has not dropped out.

\textbf{Lecturer:} Look at the phase. During the deflection $|\mathbf r|\le t$, so $0\le\psi\le2\omega\tau$. Replacing $e^{i\psi}$ by one changes the integral by at most $2\omega\tau\int|\dot{\mathbf w}|\,dt$, which tends to zero with $\omega\tau$. What is left is the integral of a total derivative, and the leading term is
\begin{equation}
\mathbf J=\frac{iq}{\omega}\left[\frac{\mathbf v'}{1-\mathbf n\cdot\mathbf v'}-\frac{\mathbf v}{1-\mathbf n\cdot\mathbf v}\right].
\end{equation}
Insert it in \eqref{eq:coherent}. The polarisation sum is $\sum_\lambda|\mathbf e_\lambda\cdot\mathbf J|^2=|\mathbf n\times\mathbf J|^2$, and $d\tilde k=\omega\,d\omega\,d\Omega/(16\pi^3)$. One power of $\omega$ from the measure and two inverse powers from the current give $dN/d\omega=A/\omega$, with
\begin{equation}\label{eq:angular}
A=\frac{\alpha}{4\pi^2}\int d\Omega\,\left|\mathbf n\times\left(\frac{\mathbf v'}{1-\mathbf n\cdot\mathbf v'}-\frac{\mathbf v}{1-\mathbf n\cdot\mathbf v}\right)\right|^2.
\end{equation}
We evaluate this in the frame where $\mathbf v=0$.

\textbf{Student:} I object. Frequencies change under a boost. Why should $A$ be the same in that frame?

\textbf{Lecturer:} Charge conservation gives $J^0=\mathbf n\cdot\mathbf J$ for the transformed four-current, so $|\mathbf n\times\mathbf J|^2=-J_\mu^*J^\mu$, a Lorentz scalar. The measure $d\tilde k$ is invariant as well. Hence the mean number of photons in a given cell of momentum space is the same for all observers. Its leading term has the form $F(\mathbf n)\,d\Omega\,d\ln\omega$. A boost maps directions to directions independently of $\omega$, and multiplies $\omega$ by a Doppler factor that depends on $\mathbf n$ and not on $\omega$. At fixed direction this shifts $\ln\omega$ and preserves $d\ln\omega$. Therefore $F\,d\Omega$ is invariant, and so is its integral $A$.

Now set $\mathbf v=0$ and $|\mathbf v'|=\beta$, and let $\theta$ be the angle between $\mathbf n$ and $\mathbf v'$. The azimuth gives $2\pi$. With the substitution $y=1-\beta\cos\theta$,
\begin{equation}
\begin{aligned}
A&=\frac{\alpha}{2\pi}\int_{-1}^{1}d(\cos\theta)\,\frac{\beta^2\sin^2\theta}{(1-\beta\cos\theta)^2}\\
&=\frac{\alpha}{2\pi\beta}\int_{1-\beta}^{1+\beta}dy\left[-\frac{1-\beta^2}{y^2}+\frac2y-1\right]
=\frac{\alpha}{\pi}\left[\frac1\beta\ln\frac{1+\beta}{1-\beta}-2\right].
\end{aligned}
\end{equation}
The first and third terms of the integrand each integrate to $-2\beta$. Since $\beta=\tanh\phi$, the logarithm equals $2\phi$, and we have \eqref{eq:result}.

\subsection*{Second derivation: poles of the Feynman amplitude}

\textbf{Student:} An electron has spin, it recoils when it emits, and in a momentum eigenstate it has no trajectory. You have assumed all of that away.

\textbf{Lecturer:} Then we start afresh with a Dirac particle. Write $\hat a=\gamma^\mu a_\mu$ for any four-vector $a$, so that $\hat a\hat b+\hat b\hat a=2a\cdot b$. The spinors obey $(\hat p-m)u(p)=0$ and $\bar u(p')(\hat p'-m)=0$. Let the amplitude for deflection without emission be
\begin{equation}
M_0=\bar u(p')\,\Gamma(p',p)\,u(p)\ne0.
\end{equation}
The matrix $\Gamma$ describes the agent that supplies the energy and momentum. We assume that it is smooth near these momenta and that no other moving charge enters or leaves.

Now attach one photon with polarisation $\epsilon=(0,\mathbf e_\lambda)$. The vertex is $-iq\gamma^\mu$, and the propagator at momentum $P$ is $i(\hat P+m)/(P^2-m^2)$. If the photon leaves after the deflection, the internal line carries $p'+k$, and its denominator is $2p'\cdot k$. If it leaves before, the line carries $p-k$, and the denominator is $-2p\cdot k$. The amplitude is
\begin{equation}\label{eq:diagrams}
\begin{aligned}
M={}&q\,\bar u(p')\,\hat\epsilon\,\frac{\hat p'+\hat k+m}{2p'\cdot k}\,\Gamma(p'+k,p)\,u(p)\\
&-q\,\bar u(p')\,\Gamma(p',p-k)\,\frac{\hat p-\hat k+m}{2p\cdot k}\,\hat\epsilon\,u(p)+M_{\rm int},
\end{aligned}
\end{equation}
where $M_{\rm int}$ collects emission from inside $\Gamma$.

\textbf{Student:} You cannot calculate $M_{\rm int}$ without knowing the force.

\textbf{Lecturer:} I need one premise about it: it stays bounded as $k\to0$. The two terms written out are not bounded, because their internal lines approach the mass shell. To extract their poles, anticommute and use the Dirac equation:
\begin{equation}
\bar u(p')\,\hat\epsilon\,(\hat p'+m)=2\,p'\cdot\epsilon\;\bar u(p'),\qquad
(\hat p+m)\,\hat\epsilon\,u(p)=2\,p\cdot\epsilon\;u(p).
\end{equation}
The terms with $\hat k$ in the numerator have one power of $\omega$ above and one below, so they are bounded. By smoothness, the same holds for the change of $\Gamma$ caused by the shift of its argument. Thus
\begin{equation}\label{eq:soft}
M=q\,(\epsilon\cdot s)\,M_0+O(\omega^0),\qquad s^\mu=\frac{p'^\mu}{p'\cdot k}-\frac{p^\mu}{p\cdot k}.
\end{equation}
The spin dependence of the emission and the recoil are both in \eqref{eq:diagrams}, and both have ended up in the bounded remainder. The pole multiplies $M_0$ by the same number for every spin state.

\textbf{Student:} You kept some pieces of some diagrams. Is that gauge invariant?

\textbf{Lecturer:} Replace $\epsilon$ by $k$. You get $k\cdot s=1-1=0$, so the pole term is gauge invariant by itself. The same identity gives $s^0=\mathbf n\cdot\mathbf s$, and hence
\begin{equation}
\sum_\lambda(\epsilon\cdot s)^2=-s^2=\frac{2\,p\cdot p'}{(p\cdot k)(p'\cdot k)}-\frac{m^2}{(p\cdot k)^2}-\frac{m^2}{(p'\cdot k)^2}.
\end{equation}
The phase space gains the factor $d\tilde k$. At leading order in $\omega$ we drop $k$ from the conservation laws, taking the phase space of the deflection to vary smoothly. The rate with a photon, divided by the rate without, is then $dN=q^2(-s^2)\,d\tilde k$. Write $k=\omega\ell$ with $\ell=(1,\mathbf n)$. Since $s^2$ scales as $\omega^{-2}$, we obtain $dN/d\omega=A/\omega$ with
\begin{equation}\label{eq:AI}
\begin{aligned}
A&=\frac{\alpha}{\pi}\left[2I(p,p')-I(p,p)-I(p',p')\right],\\
I(p,p')&=\int\frac{d\Omega}{4\pi}\,\frac{p\cdot p'}{(p\cdot\ell)(p'\cdot\ell)}.
\end{aligned}
\end{equation}

\textbf{Student:} If you now go to the rest frame, you are borrowing the first derivation.

\textbf{Lecturer:} We stay in an arbitrary frame. For a future-directed timelike vector $P$, choose the polar axis along $\mathbf P$:
\begin{equation}\label{eq:lemma}
\int\frac{d\Omega}{4\pi}\,\frac1{(P\cdot\ell)^2}=\frac12\int_{-1}^{1}\frac{d(\cos\theta)}{(P^0-|\mathbf P|\cos\theta)^2}=\frac1{P^2}.
\end{equation}
This gives $I(p,p)=I(p',p')=1$ at once. For the mixed term, combine the denominators with a Feynman parameter:
\begin{equation}
\frac1{(p\cdot\ell)(p'\cdot\ell)}=\int_0^1\frac{dx}{(P_x\cdot\ell)^2},\qquad P_x=(1-x)\,p+x\,p'.
\end{equation}
The vector $P_x$ is future-directed and timelike, so \eqref{eq:lemma} applies. By \eqref{eq:phi} its square factorises:
\begin{equation}
\frac{P_x^2}{m^2}=(1-x)^2+x^2+2x(1-x)\cosh\phi=D_+D_-,\qquad D_\pm=1-x+xe^{\pm\phi}.
\end{equation}
Differentiation shows that $d\ln(D_+/D_-)/dx=2\sinh\phi/(D_+D_-)$, and the logarithm runs from $0$ at $x=0$ to $2\phi$ at $x=1$. Therefore
\begin{equation}
I(p,p')=\cosh\phi\int_0^1\frac{dx}{D_+D_-}=\phi\coth\phi.
\end{equation}
Substitution in \eqref{eq:AI} gives \eqref{eq:result} again. This time the frame independence of $A$ comes out of the integration, with no argument about boosts.

\subsection*{Limits and a photoelectron}

\textbf{Student:} I do not see the velocity change in $\phi\coth\phi$. Does the formula even vanish when nothing happens?

\textbf{Lecturer:} It does, since $\phi\coth\phi-1=\phi^2/3+O(\phi^4)$. For slow particles, expand
\begin{equation}
\cosh\phi=\frac{1-\mathbf v\cdot\mathbf v'}{\sqrt{(1-\mathbf v^2)(1-\mathbf v'^2)}}\simeq1+\tfrac12|\mathbf v'-\mathbf v|^2
\end{equation}
to second order in the velocities. Then $\phi^2\simeq|\mathbf v'-\mathbf v|^2$, and
\begin{equation}\label{eq:slow}
A\simeq\frac{2\alpha}{3\pi}\,|\mathbf v'-\mathbf v|^2\qquad(|\mathbf v|,|\mathbf v'|\ll1).
\end{equation}
At the other end, \eqref{eq:phi} reads $Q^2/m^2=e^\phi(1-e^{-\phi})^2$. For large $\phi$ we have $\phi\simeq\ln(Q^2/m^2)$ and $\coth\phi\to1$, so
\begin{equation}
A\simeq\frac{2\alpha}{\pi}\left(\ln\frac{Q^2}{m^2}-1\right)\qquad(Q\gg m).
\end{equation}

\textbf{Student:} Give me a number. Take a photoelectron ejected suddenly from copper with kinetic energy $K=10$ keV. It leaves a positive charge behind, so is it still a problem with one charge?

\textbf{Lecturer:} Our model is an electron that starts from rest and radiates into vacuum. The absorbed photon and the solid together are the agent that supplies its energy and momentum, and the positive charge stays at rest. A charge at rest adds nothing to $\mathbf J$. It adds no pole to \eqref{eq:soft} either, because its four-momentum is orthogonal to $\epsilon$. So \eqref{eq:result} applies to the model, with $\cosh\phi=1+K/m$. For $m=511$ keV,
\begin{equation}
\phi=0.1975,\qquad \beta=0.1950,\qquad A=6.03 \times 10^{-5}.
\end{equation}
The slow formula \eqref{eq:slow} gives $5.89 \times 10^{-5}$, which is lower by $2.3$ percent. It keeps the first term of $\phi/\beta-1=\beta^2/3+\beta^4/5+\cdots$. The mean number of photons in a band and their mean total energy are
\begin{equation}\label{eq:band}
N=A\ln\frac{\omega_2}{\omega_1},\qquad E=A\,(\omega_2-\omega_1).
\end{equation}
Between $\omega_1=1$ eV and $\omega_2=20$ eV the model gives $N=1.81 \times 10^{-4}$ and $E=1.14$ meV per ejected electron.

\textbf{Student:} Copper has vanished from that answer. What about the work function?

\textbf{Lecturer:} In this model it enters through $K$, which I counted from the vacuum level. If the stated energy were counted from the Fermi level, we would subtract the work function, $4.73$ eV for Cu(100) (compiled value, Patra 2017). That would lower $A$ by $0.047$ percent.

\subsection*{What each route assumes}

\textbf{Student:} Two derivations can agree because they share a premise. Which premises are common, and which are not?

\textbf{Lecturer:} Both take a single moving charge of nonzero mass, free before and after one deflection, coupled to the Maxwell field in vacuum with no photons initially in the band. Both sum over all directions and polarisations.

The first route adds two premises. The trajectory is prescribed, so emitting a photon does not alter the current. The deflection takes a finite time, with $\omega\tau\ll1$. This route uses no wave equation for the particle and no expansion in $\alpha$, and it delivers the whole distribution \eqref{eq:poisson}.

\textbf{Student:} Then ``sudden'' needs a number too. How much does a finite $\tau$ change the spectrum of the photoelectron?

\textbf{Lecturer:} Let its speed rise monotonically from zero along a fixed direction. Then $\dot{\mathbf w}$ points along that direction throughout, and \eqref{eq:parts} is the sudden result times an average of $e^{i\psi}$ with non-negative weights. The modulus of this average is at most one. Since $|\psi-\omega\tau|\le\omega\tau$, its component along $e^{i\omega\tau}$ in the complex plane is at least $\cos\omega\tau$, provided $\omega\tau<\pi/2$. Squaring and integrating over directions gives
\begin{equation}
\cos^2\omega\tau\le\frac{\omega}{A}\,\frac{dN}{d\omega}\le1.
\end{equation}
For an assumed duration $\tau=0.001$ fs we have $\omega_2\tau=0.0304$. Throughout our band the model's spectrum then lies at most $0.092$ percent below $A/\omega$.

\textbf{Student:} And what does the second route pay for doing without a trajectory?

\textbf{Lecturer:} It treats the emission to first order in $\alpha$. It assumes that $M_0$ is nonzero, that $\Gamma$ is smooth and that $M_{\rm int}$ is bounded, and it takes $\omega$ small enough for the pole in \eqref{eq:soft} to dominate the bounded remainder. It also drops $k$ from the conservation laws. For the photoelectron the photon's energy comes out of $K$, so this last premise requires $\omega\ll K$; at the top of our band $\omega_2/K=0.0020$. In return, this route proves that spin and recoil leave the coefficient of $1/\omega$ unchanged, whereas the first omits them from the start.

\textbf{Student:} But the two routes do not compute the same thing. One gives a mean number, the other a ratio of rates. And if I read that ratio as a probability, it exceeds one when I lower $\omega_1$ far enough.

\textbf{Lecturer:} Equation \eqref{eq:poisson} connects them: $P_1/P_0=N$. The ratio of one-photon to no-photon events, which the second route computes, equals the mean that the first computes. The probability itself is $P_1=Ne^{-N}$, so reading $N$ as a probability needs the further premise $N\ll1$, which our example meets. Within the first route, \eqref{eq:band} gives
\begin{equation}
P_0=\left(\frac{\omega_1}{\omega_2}\right)^A.
\end{equation}
For $A>0$ and $\omega_1\to0$, the mean number diverges and the probability of any fixed finite number of photons tends to zero, while the mean energy tends to the finite value $A\omega_2$. For fixed $\omega_1>0$, the modes below $\omega_1$ are independent of those above, and their probabilities sum to one. The chance that no photon is emitted in the band is then $P_0$, which lies between zero and one.

\textbf{Student:} So which premise removed the force?

\textbf{Lecturer:} In the first route it is the finite duration. Split \eqref{eq:J} at $t=0$ and $t=\tau$. The middle part has modulus at most $|q|\tau$ at every frequency. The two stretches of free motion give $-iq\,\mathbf p/(p\cdot k)$ and $iq\,e^{i\psi(\tau)}\,\mathbf p'/(p'\cdot k)$, and $\psi(\tau)\to0$ with $\omega$. In the second route it is the smoothness of $\Gamma$ together with the boundedness of $M_{\rm int}$, which leaves the propagators next to the external lines as the source of the pole. In each case the $1/\omega$ term of the amplitude comes from the free motion before and after the deflection. The force decides which $p'$ is reached, and once $p$ and $p'$ are given, $A$ is fixed by $p\cdot p'/m^2$.